**Test of the tunnelling resistivity of a van der Waals gap**

The program tests \(1/\rho_c=D\Gamma\), where \(D\) is the channel density of states and \(\Gamma\) the escape width averaged over the parallel-momentum spectrum of the channel state. It also tests, for a Gaussian surface correlation, the leading-order thick-gap law \(\rho_c=\rho_0(1+2d/\kappa_0\ell^2)\), with gap width \(d\), decay constant \(\kappa_0\), lateral coherence length \(\ell\) and momentum-conserving value \(\rho_0\). It asserts that the golden-rule widths agree within 1% with complex resonance energies, for a flat layer and for a corrugated one. Random surface fields built in real space must reproduce the disorder average within 4%, and a count of discrete channel states must reproduce the current within 3%. Further assertions cover the flat-spectrum and long-coherence limits, the first thick-gap correction, and the slope of \(\ln\rho_c\) with gap width. The remainder after that correction must fall about fourfold when the gap doubles with \(\ell^2\) proportional to \(d\); the output gives 4.09, while at fixed \(\ell=2\) Å the printed ratio is 1.85. For the example, with a uniform barrier without image lowering (which would cut both values several-fold) and with \(D\) taken as unaffected by the momentum spread, \(\rho_0=2.66\times10^{-8}\) and \(\rho_c=5.51\times10^{-8}\ \Omega\,\text{cm}^2\). For a valley at 1 Å\(^{-1}\) the momentum spread at \(\ell=2\) Å raises the rate instead of lowering it.

## Numerical check

```python
"""Specific tunnelling resistivity of a van der Waals gap (Bardeen, area injection).

Result under test (atomic units):  1/rho = D * Gamma,
  Gamma = chi2 * integral d2k/(2 pi)^2 S(k) w(k),
  w(k)  = 2 kappa_k^2 k_z exp(-2 kappa_k d) / V_M   (zero for k > k_F),
and for surface correlation exp(-r^2/(2 ell^2)) in a thick gap, with a
relative error that falls as 1/d,
  rho = rho_0 * (1 + 2 d/(kappa_0 ell^2)).
D: channel density of states with spin; chi2: channel density at its face;
S: normalized parallel-momentum spectrum at that face; d: gap width;
V_M: metal depth below barrier top; kappa_k: decay constant in the gap;
k_z: normal wave number in the metal; rho_0: momentum-conserving value.
The code works in eV and angstrom. Energies are measured from the barrier top.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import i0e

H2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e20   # hbar^2/2m, eV A^2
E2_HBAR = const.e**2 / const.hbar                        # siemens
PHI, V_METAL, GAP, LAYER, MASS, ELL = 4.5, 11.5, 3.0, 6.0, 0.5, 2.0
E_FERMI = -PHI
kappa0 = np.sqrt(PHI / H2M)
k_fermi = np.sqrt((V_METAL - PHI) / H2M)

# Square-well layer whose ground level lies at the Fermi energy.
p_well = brentq(lambda p: p * np.sin(p * LAYER / 2)
                - kappa0 * np.cos(p * LAYER / 2), 1e-6, np.pi / LAYER)
V_LAYER = H2M * (p_well**2 + kappa0**2)
chi2 = np.cos(p_well * LAYER / 2)**2 / (LAYER / 2 + 1 / kappa0)


def escape_weight(k, gap=GAP, energy=E_FERMI):
    """Golden-rule width per unit surface density at parallel momentum k."""
    kappa = np.sqrt(k**2 - energy / H2M)
    kz = np.sqrt(np.maximum((energy + V_METAL) / H2M - k**2, 0.0))
    return 8 * H2M**2 * kappa**2 * kz * np.exp(-2 * kappa * gap) / V_METAL


def spread_factor(ell, centre=0.0, gap=GAP):
    """Width with Gaussian momentum spread, relative to the width at k = 0."""
    def integrand(k):
        spectrum = ell**2 * np.exp(-(k - centre)**2 * ell**2 / 2)
        return (k * spectrum * i0e(k * centre * ell**2)
                * escape_weight(k, gap) / escape_weight(0.0, gap))
    return quad(integrand, 0, k_fermi, epsabs=1e-12, epsrel=1e-9, limit=300)[0]


def leading_factor(ell, gap=GAP):
    return 1 / (1 + 2 * gap / (kappa0 * ell**2))


def first_correction(ell, gap=GAP):
    sigma = gap / kappa0 + ell**2 / 2
    return ((1 / kappa0**2 - 1 / (2 * k_fermi**2)) / sigma
            + gap / (2 * kappa0**3 * sigma**2))


def corrected_factor(ell, gap=GAP):
    return leading_factor(ell, gap) * (1 + first_correction(ell, gap))


# ---- Surface dependence of the Bardeen element -------------------------
def bardeen_element(z, kappa_left, kappa_right, h=1e-4):
    left = lambda s: np.exp(-kappa_left * s)
    right = lambda s: np.exp(-kappa_right * (GAP - s))
    slope = lambda f: (f(z + h) - f(z - h)) / (2 * h)
    return 0.5 * (left(z) * slope(right) - right(z) * slope(left))


k_trial = 0.8
kappa_trial = np.sqrt(kappa0**2 + k_trial**2)
matched = bardeen_element(0.0, kappa0, kappa0) / bardeen_element(GAP, kappa0, kappa0)
mismatch = (bardeen_element(0.0, kappa_trial, kappa0)
            / bardeen_element(GAP, kappa_trial, kappa0))**2
assert abs(matched - 1) < 1e-6
assert mismatch > 1.5


# ---- Full well-gap-metal problem: complex resonance energies -----------
def matching_matrix(energy, g, levels, modes, gap):
    """Singular at an eigenvalue; gap=None means that the metal is absent."""
    kappa = np.sqrt(g**2 - energy / H2M + 0j)
    slope = kappa
    if gap is not None:
        kz2 = (energy + V_METAL) / H2M - g**2 + 0j
        kz = np.where(kz2.real < 0, 1j * np.sqrt(-kz2), np.sqrt(kz2))
        echo = (kappa + 1j * kz) / (kappa - 1j * kz) * np.exp(-2 * kappa * gap)
        slope = kappa * (1 - echo) / (1 + echo)
    p = np.sqrt((energy - levels) / H2M + 0j)
    back = modes.conj().T
    cos_m = (modes * np.cos(p * LAYER)) @ back
    sin_m = (modes * (np.sin(p * LAYER) / p)) @ back
    dcos_m = -(modes * (p * np.sin(p * LAYER))) @ back
    return dcos_m + cos_m * slope + kappa[:, None] * (cos_m + sin_m * slope)


def secant_root(func, x0, x1):
    f0, f1 = func(x0), func(x1)
    for _ in range(80):
        if abs(x1 - x0) < 1e-12 or f1 == f0:
            break
        x0, f0, x1 = x1, f1, x1 - f1 * (x1 - x0) / (f1 - f0)
        f1 = func(x1)
    assert abs(x1 - x0) < 1e-8
    return x1


def compare_widths(g, lateral):
    """Widths within the finite plane-wave set g: resonance width,
    golden-rule width, width with all weight at g[middle]."""
    levels, modes = np.linalg.eigh(np.diag(H2M * g**2 - V_LAYER) + lateral)
    det = lambda e, gap: np.linalg.det(matching_matrix(e, g, levels, modes, gap))
    guess = -PHI + 0.9 * np.linalg.eigvalsh(np.diag(H2M * g**2) + lateral)[0]
    bound = secant_root(lambda e: det(e, None), guess + 0j, guess + 0.01 + 0j)
    assert abs(bound.imag) < 1e-7 and bound.real < 0
    e0 = bound.real
    full = secant_root(lambda e: det(e, GAP), e0 + 0j, e0 + 1e-4 - 1e-4j)
    face = np.linalg.svd(matching_matrix(e0, g, levels, modes, None))[2][-1].conj()
    kappa = np.sqrt(g**2 - e0 / H2M)
    p = np.sqrt((e0 - levels) / H2M + 0j)[:, None]
    z = np.linspace(0, LAYER, 2001)
    back = modes.conj().T
    profile = (np.cos(p * z) * (back @ face)[:, None]
               + np.sin(p * z) / p * (back @ (kappa * face))[:, None])
    far_face = modes @ profile[:, -1]
    norm = (simpson(np.sum(abs(profile)**2, axis=0), x=z)
            + np.sum((abs(face)**2 + abs(far_face)**2) / (2 * kappa)))
    density = abs(face)**2 / norm
    golden = np.sum(density * escape_weight(g, GAP, e0))
    single = np.sum(density) * escape_weight(g[len(g) // 2], GAP, e0)
    share = 1 - density[len(g) // 2] / np.sum(density)
    return -2 * full.imag, golden, single, share, np.sum(density), e0


flat = compare_widths(np.array([0.0]), np.zeros((1, 1)))
assert abs(flat[5] + PHI) < 1e-6
assert abs(flat[4] / chi2 - 1) < 1e-5
gamma0 = chi2 * escape_weight(0.0)
assert abs(flat[0] / gamma0 - 1) < 0.01

period, order = 10.0, 2
g_set = 0.1 + 2 * np.pi / period * np.arange(-order, order + 1)
v1, v2 = 0.9 * np.exp(0.7j), 0.5 * np.exp(-1.9j)
size = len(g_set)
lateral_pot = (v1 * np.eye(size, k=-1) + np.conj(v1) * np.eye(size, k=1)
               + v2 * np.eye(size, k=-2) + np.conj(v2) * np.eye(size, k=2))
rough = compare_widths(g_set, lateral_pot)
assert abs(rough[0] / rough[1] - 1) < 0.01
assert abs(rough[0] / rough[2] - 1) > 0.03

# ---- Disorder average from random surface fields built in real space ---
K_VALLEY = 1.0
rng = np.random.default_rng(7)
n_grid, box, samples = 96, 14 * np.pi, 300
x = np.arange(n_grid) * box / n_grid
x_near = np.minimum(x, box - x)
kernel = np.exp(-(x_near[:, None]**2 + x_near[None, :]**2) / ELL**2)
kernel_ft = np.fft.fft2(kernel / np.sqrt(np.sum(kernel**2)))
k_axis = 2 * np.pi * np.fft.fftfreq(n_grid, box / n_grid)
weights = escape_weight(np.hypot(k_axis[:, None], k_axis[None, :]))
valley_phase = np.exp(1j * K_VALLEY * x)[:, None]
sampled = np.zeros(2)
for _ in range(samples):
    noise = (rng.standard_normal((n_grid, n_grid))
             + 1j * rng.standard_normal((n_grid, n_grid))) / np.sqrt(2)
    field = np.fft.ifft2(np.fft.fft2(noise) * kernel_ft)
    for i, phase in enumerate((1.0, valley_phase)):
        amplitude = np.fft.fft2(field * phase) / n_grid**2
        sampled[i] += np.sum(abs(amplitude)**2 * weights) / samples
sampled /= escape_weight(0.0)
factor = spread_factor(ELL)
valley_spread = spread_factor(ELL, K_VALLEY)
valley_clean = escape_weight(K_VALLEY) / escape_weight(0.0)
# Tolerance: statistical error of about one per cent.
assert abs(sampled[0] / factor - 1) < 0.04
assert abs(sampled[1] / valley_spread - 1) < 0.04
assert factor < 1 and valley_spread > valley_clean

# ---- Limits of the Gaussian-spread result -------------------------------
flat_integral = quad(lambda k: k / (2 * np.pi) * escape_weight(k)
                     / escape_weight(0.0), 0, k_fermi)[0]
flat_factor = lambda ell: 2 * np.pi * ell**2 * flat_integral
assert abs(spread_factor(0.2) / flat_factor(0.2) - 1) < 0.02
assert abs(spread_factor(30.0) - 1) < 0.02


def remainder(ell, gap):
    return abs(spread_factor(ell, gap=gap) / corrected_factor(ell, gap) - 1)


# First correction at fixed ell: computed deviation against the formula.
for thick in (30.0, 60.0):
    deviation = spread_factor(ELL, gap=thick) / leading_factor(ELL, thick) - 1
    assert abs(deviation / first_correction(ELL, thick) - 1) < 0.01
# With ell^2 proportional to the gap the expansion is a pure series in 1/gap,
# so the remainder must fall fourfold when the gap doubles.
crossover = lambda gap: np.sqrt(2 * gap / kappa0)
ratio_scaled = remainder(crossover(30.0), 30.0) / remainder(crossover(60.0), 60.0)
ratio_fixed = remainder(ELL, 30.0) / remainder(ELL, 60.0)
assert 3.6 < ratio_scaled < 4.4

# ---- Resistivity, and current from a count of channel states -----------
dos = MASS / (np.pi * 2 * H2M)                 # per eV and A^2, both spins


def resistivity(ell=None, gap=GAP):
    rate = chi2 * escape_weight(0.0, gap)
    if ell is not None:
        rate *= spread_factor(ell, gap=gap)
    return 1 / (E2_HBAR * dos * rate)          # ohm A^2


rho0, rho = resistivity(), resistivity(ELL)
side, filling, bias = 20000.0, 0.05, 0.01
q_axis = 2 * np.pi / side * np.arange(-350, 351)
kinetic = H2M / MASS * (q_axis[:, None]**2 + q_axis[None, :]**2)
count = 2 * np.sum((kinetic > filling) & (kinetic <= filling + bias))
q_mid = np.sqrt((filling + bias / 2) * MASS / H2M)
filling_effect = spread_factor(ELL, q_mid) / factor
current = E2_HBAR * count / side**2 * gamma0 * factor * filling_effect
assert abs(current * rho / bias - 1) < 0.03

step = 0.01
slope_full = np.log(resistivity(ELL, GAP + step)
                    / resistivity(ELL, GAP - step)) / (2 * step)
slope_law = 2 * kappa0 + 2 / (kappa0 * ELL**2 + 2 * GAP)
assert abs(slope_full / slope_law - 1) < 0.03

# ---- Output --------------------------------------------------------------
print(f"barrier Phi {PHI} eV, metal depth {V_METAL} eV")
print(f"gap {GAP} A, layer {LAYER} A, mass {MASS} m_e, ell {ELL} A")
print(f"hbar^2/2m = {H2M:.4f} eV A^2")
print(f"e^2/hbar = {E2_HBAR:.4e} S")
print(f"kappa0 = {kappa0:.4f} 1/A, k_F metal = {k_fermi:.4f} 1/A")
print(f"layer well depth = {V_LAYER:.4f} eV, p = {p_well:.4f} 1/A")
print(f"chi0^2 = {chi2:.5f} 1/A")
print(f"exp(-2 kappa0 d) = {np.exp(-2 * kappa0 * GAP):.4e}")
print(f"|M|^2 ratio of two surfaces, k={k_trial} 1/A: {mismatch:.3f}")
print(f"flat layer: golden-rule width = {gamma0:.5e} eV")
print(f"flat layer: resonance width   = {flat[0]:.5e} eV")
print(f"corrugated: period {period} A, q = {g_set[order]:.1f} 1/A")
print(f"corrugated: |V1| {abs(v1):.1f} eV, |V2| {abs(v2):.1f} eV")
print(f"corrugated: level = {rough[5]:.4f} eV")
print(f"corrugated: weight outside q = {rough[3]:.4f}")
print(f"corrugated: resonance width   = {rough[0]:.5e} eV")
print(f"corrugated: golden-rule width = {rough[1]:.5e} eV")
print(f"corrugated: all weight at q   = {rough[2]:.5e} eV")
print(f"crossover length sqrt(2d/kappa0) = {crossover(GAP):.3f} A")
print(f"coherence area 2 pi ell^2 = {2*np.pi*ELL**2:.3f} A^2")
print("rate factor: ell(A) integral leading corrected flat-S")
for length in (0.5, 1.0, 2.0, 5.0, 10.0):
    print(f"  {length:4.1f} {spread_factor(length):.4f} "
          f"{leading_factor(length):.4f} {corrected_factor(length):.4f} "
          f"{flat_factor(length):.4f}")
print("remainder ratio, gap 30 A over gap 60 A:")
print(f"  ell^2 = 2d/kappa0: {ratio_scaled:.3f}; ell = 2 A: {ratio_fixed:.3f}")
print(f"random fields, ell=2 A: factor = {sampled[0]:.4f}")
print(f"channel D = {dos:.5f} 1/(eV A^2)")
print(f"incoherent width = {gamma0 * factor:.4e} eV")
print(f"rho_0 conserving = {rho0:.4e} ohm A^2 = {rho0*1e-16:.3e} ohm cm^2")
print(f"rho_c incoherent = {rho:.4e} ohm A^2 = {rho*1e-16:.3e} ohm cm^2")
print(f"rho_c leading law = {rho0 / leading_factor(ELL):.4e} ohm A^2")
print(f"counted current * rho_c / bias = {current * rho / bias:.4f}")
print(f"filling {filling} eV, bias {bias} V, q = {q_mid:.4f} 1/A")
print(f"rate change from that q: factor {filling_effect:.4f}")
for width in (2.0, 3.0, 4.0):
    print(f"gap {width} A: rho_c = {resistivity(ELL, width):.4e} ohm A^2")
print(f"d ln rho/dd: full {slope_full:.4f}, law {slope_law:.4f} 1/A")
print(f"valley K={K_VALLEY} 1/A, conserving: factor {valley_clean:.5f}")
print(f"valley K={K_VALLEY} 1/A, ell=2 A: factor {valley_spread:.5f}")
print(f"valley, random fields: factor {sampled[1]:.5f}")
print("checks complete")
```

Output:

```
barrier Phi 4.5 eV, metal depth 11.5 eV
gap 3.0 A, layer 6.0 A, mass 0.5 m_e, ell 2.0 A
hbar^2/2m = 3.8100 eV A^2
e^2/hbar = 2.4341e-04 S
kappa0 = 1.0868 1/A, k_F metal = 1.3555 1/A
layer well depth = 5.1242 eV, p = 0.4048 1/A
chi0^2 = 0.03107 1/A
exp(-2 kappa0 d) = 1.4726e-03
|M|^2 ratio of two surfaces, k=0.8 1/A: 4.836
flat layer: golden-rule width = 7.39754e-04 eV
flat layer: resonance width   = 7.39662e-04 eV
corrugated: period 10.0 A, q = 0.1 1/A
corrugated: |V1| 0.9 eV, |V2| 0.5 eV
corrugated: level = -5.4897 eV
corrugated: weight outside q = 0.3354
corrugated: resonance width   = 2.85362e-04 eV
corrugated: golden-rule width = 2.85356e-04 eV
corrugated: all weight at q   = 3.47146e-04 eV
crossover length sqrt(2d/kappa0) = 2.350 A
coherence area 2 pi ell^2 = 25.133 A^2
rate factor: ell(A) integral leading corrected flat-S
   0.5 0.0541 0.0433 0.0580 0.0570
   1.0 0.1875 0.1534 0.1972 0.2279
   2.0 0.4825 0.4201 0.4925 0.9115
   5.0 0.8522 0.8191 0.8541 5.6967
  10.0 0.9582 0.9477 0.9584 22.7869
remainder ratio, gap 30 A over gap 60 A:
  ell^2 = 2d/kappa0: 4.090; ell = 2 A: 1.851
random fields, ell=2 A: factor = 0.4872
channel D = 0.02089 1/(eV A^2)
incoherent width = 3.5693e-04 eV
rho_0 conserving = 2.6589e+08 ohm A^2 = 2.659e-08 ohm cm^2
rho_c incoherent = 5.5107e+08 ohm A^2 = 5.511e-08 ohm cm^2
rho_c leading law = 6.3287e+08 ohm A^2
counted current * rho_c / bias = 0.9939
filling 0.05 eV, bias 0.01 V, q = 0.0850 1/A
rate change from that q: factor 0.9925
gap 2.0 A: rho_c = 5.0145e+07 ohm A^2
gap 3.0 A: rho_c = 5.5107e+08 ohm A^2
gap 4.0 A: rho_c = 5.8450e+09 ohm A^2
d ln rho/dd: full 2.3775, law 2.3669 1/A
valley K=1.0 1/A, conserving: factor 0.12003
valley K=1.0 1/A, ell=2 A: factor 0.16943
valley, random fields: factor 0.17130
checks complete
```
